**Bragg gap width from stiffness and density coefficients**

For a weakly modulated one-dimensional medium, the program tests the rule that, to first order in the modulation at fixed $n$, the $n$-th Bragg gap has relative frequency width $|c_n+r_n|$, where $c_n$ and $r_n$ are the complex-exponential Fourier coefficients of stiffness and density divided by their means. A mass-and-spring discretization with 400 points per period asserts the rule for two gaps, the near-quadratic fall of its error for profiles with two harmonics, the parity of the lower edge mode, and the case without an inversion centre. It also asserts that the first two gaps close at constant impedance, and that a single density harmonic $r_1$ opens a second gap of relative width close to $r_1^2$. Transfer matrices of homogeneous layers assert the width, edges, mid-gap decay and near-gap dispersion for an AlN film with alternating porosity and a period of 100 nm. For that film the rule gives a relative width of 0.04945 and the transfer matrix 0.04946, which is a gap of about 2.67 GHz near 54 GHz. Exchanging the two densities reduces the relative width to 0.01937 by both routes. The remaining output sizes piezoelectric stiffening, damping, graded interfaces, atomic dispersion, oblique incidence and the share of one channel's ballistic heat conductance in the gap, all from rough inputs.

## Numerical verification

```python
"""
Result under test: for waves obeying rho(x) u_tt = (C(x) u_x)_x with weak
modulation of period a, the n-th Bragg gap has, to first order in the
modulation at fixed n, the relative frequency width
    s = |c_n + r_n|,
where c_n and r_n are the complex-exponential Fourier coefficients of
stiffness C and density rho, each divided by its mean.
Further symbols: v0 = sqrt(mean C / mean rho), q = n pi / a,
Z = sqrt(rho C) impedance, kappa = amplitude decay rate at mid-gap.
Independent roads: a mass-and-spring discretization in real space, and
transfer matrices of homogeneous layers.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf


# ---------- real-space discretization, period 1, mean C = mean rho = 1 ------
def chain_gap(stiffness, density, n, points=400):
    """Relative width of gap n and the displacement of its lower edge mode."""
    h = 1.0 / points
    x = np.arange(points) * h
    spring = stiffness(x + h / 2) / h**2        # joins node j to node j+1
    mass = density(x)
    matrix = np.diag(spring + np.roll(spring, 1))
    for j in range(points - 1):
        matrix[j, j + 1] = matrix[j + 1, j] = -spring[j]
    bloch_sign = (-1) ** n                      # periodic or antiperiodic
    matrix[0, -1] = matrix[-1, 0] = -bloch_sign * spring[-1]
    root = np.sqrt(mass)
    values, vectors = eigh(matrix / np.outer(root, root),
                           subset_by_index=[n - 1, n])
    low, high = np.sqrt(values)
    return 2 * (high - low) / (high + low), x, vectors[:, 0] / root


def cosines(first, second=0.0, phase=0.0):
    """1 + modulation with exponential coefficients 'first' and 'second'."""
    return lambda x: (1 + 2 * first * np.cos(2 * np.pi * x - phase)
                      + 2 * second * np.cos(4 * np.pi * x))


# Width rule for two gaps: with these two-harmonic profiles the error must fall
# nearly as the square of the modulation (for a single cosine, gap 1: the cube)
error_ratios = []
for n, expected in ((1, 0.4 + 0.6), (2, 0.5 + 0.4)):
    errors = []
    for size in (0.04, 0.02):
        width = chain_gap(cosines(0.4 * size, 0.5 * size),
                          cosines(0.6 * size, 0.4 * size), n)[0]
        errors.append(abs(width - expected * size))
        assert errors[-1] < 0.05 * expected * size
    error_ratios.append(errors[0] / errors[1])
    assert 3.0 < error_ratios[-1] < 5.0

# Parity of the lower edge mode follows the sign of c_1 + r_1
for sign in (1, -1):
    _, x, mode = chain_gap(cosines(0.02 * sign), cosines(0.01 * sign), 1)
    even = abs(mode @ np.cos(np.pi * x))
    odd = abs(mode @ np.sin(np.pi * x))
    assert (even > 20 * odd) if sign > 0 else (odd > 20 * even)

# No inversion centre: density shifted by a quarter period
shifted_width = chain_gap(cosines(0.02), cosines(0.015, phase=np.pi / 2), 1)[0]
shifted_rule = abs(0.02 + 0.015 * np.exp(-1j * np.pi / 2))
assert abs(shifted_width / shifted_rule - 1) < 0.02

# Constant impedance closes the gaps although C and rho both vary
strong = cosines(0.1)
density_mean = quad(lambda x: 1 / strong(x), 0, 1)[0]
matched_widths = [chain_gap(strong, lambda x: 1 / strong(x) / density_mean,
                            n)[0] for n in (1, 2)]
assert max(matched_widths) < 2e-4

# Second gap from a single harmonic: r_1^2 for density, none for stiffness
second_density = chain_gap(cosines(0.0), cosines(0.05), 2)[0]
second_stiffness = chain_gap(cosines(0.05), cosines(0.0), 2)[0]
assert abs(second_density / 0.05**2 - 1) < 0.05
assert second_stiffness < 0.1 * second_density


# ---------- layered film by transfer matrices (SI units inside) -------------
def half_trace(frequency, layers):
    omega = 2 * np.pi * frequency
    total = np.eye(2)
    for thickness, stiffness, density in layers:
        phase = omega * thickness * np.sqrt(density / stiffness)
        z = np.sqrt(density * stiffness)
        total = np.array([[np.cos(phase), np.sin(phase) / z],
                          [-z * np.sin(phase), np.cos(phase)]]) @ total
    return np.trace(total) / 2


def layered_gap(layers, n):
    """Lower edge, upper edge, and amplitude decay exponent per period."""
    transit = sum(d * np.sqrt(rho / c) for d, c, rho in layers)
    guess = n / (2 * transit)

    def excess(f):
        return (-1) ** n * half_trace(f, layers) - 1

    middle = minimize_scalar(lambda f: -excess(f * guess), bounds=(0.9, 1.1),
                             method="bounded",
                             options={"xatol": 1e-9}).x * guess
    low = brentq(excess, 0.9 * guess, middle, xtol=1.0)
    high = brentq(excess, middle, 1.1 * guess, xtol=1.0)
    return low, high, np.arccosh(1 + excess(middle))


def relative_width(edges):
    return 2 * (edges[1] - edges[0]) / (edges[1] + edges[0])


nm, GPa, GHz = 1e-9, 1e9, 1e9
d = 50 * nm
period = 2 * d
C_dense, C_porous = 390 * GPa, 350 * GPa
rho_dense, rho_porous = 3250.0, 3100.0
film = [(d, C_dense, rho_dense), (d, C_porous, rho_porous)]
C_mean = (C_dense + C_porous) / 2
rho_mean = (rho_dense + rho_porous) / 2
v0 = np.sqrt(C_mean / rho_mean)
f0 = v0 / (2 * period)


def coefficient(inner, outer, n=1, blur=0.0, function=lambda y: y):
    """Fourier integral over one period centred on the dense layer."""
    def profile(x):                             # x in units of the period
        if blur == 0.0:
            return function(inner if abs(x) < 0.25 else outer)
        w = np.sqrt(2) * blur
        share = (erf((x + 0.25) / w) - erf((x - 0.25) / w)) / 2
        return function(outer + (inner - outer) * share)
    return quad(lambda x: profile(x) * np.cos(2 * np.pi * n * x), -0.5, 0.5,
                points=[-0.25, 0.25], limit=200)[0]


c1 = coefficient(C_dense / C_mean, C_porous / C_mean)
r1 = coefficient(rho_dense / rho_mean, rho_porous / rho_mean)
c2 = coefficient(C_dense / C_mean, C_porous / C_mean, n=2)
r2 = coefficient(rho_dense / rho_mean, rho_porous / rho_mean, n=2)
s = abs(c1 + r1)
two_wave_low = f0 * np.sqrt((1 - c1) / (1 + r1))
two_wave_high = f0 * np.sqrt((1 + c1) / (1 - r1))
edges = layered_gap(film, 1)
exact_s = relative_width(edges)
exact_width = edges[1] - edges[0]
assert abs(s / exact_s - 1) < 0.01
assert abs(two_wave_low / edges[0] - 1) < 2e-3
assert abs(two_wave_high / edges[1] - 1) < 2e-3

# Impedance form
Z_dense = np.sqrt(C_dense * rho_dense)
Z_porous = np.sqrt(C_porous * rho_porous)
impedance_s = 2 * abs(coefficient(Z_dense, Z_porous, function=np.log))
assert abs(impedance_s / exact_s - 1) < 0.01

# Decay at mid-gap and dispersion just outside the gap
decay_per_period = np.pi * s / 2
decay_length = period / decay_per_period
assert abs(decay_per_period / edges[2] - 1) < 0.02
centre = (edges[0] + edges[1]) / 2
for detuning in (-exact_width, exact_width):
    exact_delta = np.pi - np.arccos(half_trace(centre + detuning, film))
    rule_delta = (2 * np.pi * period / v0
                  * np.sqrt(detuning**2 - (s * f0 / 2) ** 2))
    assert abs(rule_delta / exact_delta - 1) < 0.02

# Densities exchanged: the coefficients now have opposite signs
swapped = [(d, C_dense, rho_porous), (d, C_porous, rho_dense)]
r1_swapped = coefficient(rho_porous / rho_mean, rho_dense / rho_mean)
swapped_rule = abs(c1 + r1_swapped)
swapped_exact = relative_width(layered_gap(swapped, 1))
assert abs(swapped_rule / swapped_exact - 1) < 0.02

# Second gap: no first-order width for equal layers
second_edges = layered_gap(film, 2)
second_exact = relative_width(second_edges)
assert abs(c2 + r2) < 1e-8 and 0 < second_exact < 0.1 * exact_s

# ---------- effects left out of the model, with rough inputs ----------------
piezo_e33, permittivity = 1.5, 10.0             # C/m^2, relative
piezo_C = piezo_e33**2 / (permittivity * const.epsilon_0)
piezo_edges = layered_gap([(t, c + piezo_C, rho) for t, c, rho in film], 1)
piezo_shift = (piezo_edges[0] + piezo_edges[1]) / (2 * centre) - 1
piezo_s = relative_width(piezo_edges)

fQ = 1e13                                       # Hz, frequency times Q, 300 K
linewidth = centre**2 / fQ

blur = 2 * nm
graded_s = abs(coefficient(C_dense / C_mean, C_porous / C_mean,
                           blur=blur / period)
               + coefficient(rho_dense / rho_mean, rho_porous / rho_mean,
                             blur=blur / period))

plane_spacing = 0.25 * nm
half_phase = np.pi / period * plane_spacing / 2
lattice_shift = 1 - np.sin(half_phase) / half_phase

angle = np.degrees(np.arccos(1 / (1 + s / 2)))  # centre moves by half width

top_frequency = v0 / (np.pi * plane_spacing)    # top of a simple atomic chain


def heat_share(temperature):
    """Share of one channel's ballistic heat conductance inside the gap."""
    scale = const.h / (const.k * temperature)

    def weight(y):
        return (y / 2 / np.sinh(y / 2)) ** 2 if y > 0 else 1.0
    inside = quad(weight, edges[0] * scale, edges[1] * scale)[0]
    return inside / quad(weight, 0, min(top_frequency * scale, 60.0))[0]


share_300, share_1 = heat_share(300.0), heat_share(1.0)

# ---------- output ----------------------------------------------------------
print("TESTS ON A DISCRETIZED MEDIUM")
print(f"error ratio on halving modulation, gap 1: {error_ratios[0]:.2f}")
print(f"error ratio on halving modulation, gap 2: {error_ratios[1]:.2f}")
print(f"no inversion, c=0.02 r=-0.015i: rule {shifted_rule:.5f}")
print(f"no inversion, computed width: {shifted_width:.5f}")
print(f"constant Z, c1=0.1: largest width {max(matched_widths):.1e}")
print(f"gap 2, density only r1=0.05: {second_density:.6f}")
print(f"gap 2, stiffness only c1=0.05: {second_stiffness:.1e}")
print("AlN FILM, INPUTS (chosen values)")
print(f"layer thickness: {d/nm:.0f} nm, period: {period/nm:.0f} nm")
print(f"stiffness dense, porous: {C_dense/GPa:.0f}, {C_porous/GPa:.0f} GPa")
print(f"density dense, porous: {rho_dense/1e3:.2f}, "
      f"{rho_porous/1e3:.2f} g/cm3")
print("AlN FILM, FIRST GAP")
print(f"mean stiffness: {C_mean/GPa:.0f} GPa")
print(f"mean density: {rho_mean/1e3:.3f} g/cm3")
print(f"v0: {v0/1e3:.3f} km/s (= nm/ps)")
print(f"Bragg frequency v0/(2a): {f0/GHz:.2f} GHz")
print(f"c1: {c1:.5f}")
print(f"r1: {r1:.5f}")
print(f"relative width, rule: {s:.5f}")
print(f"relative width, from ln Z: {impedance_s:.5f}")
print(f"relative width, transfer matrix: {exact_s:.5f}")
print(f"edges, two-wave: {two_wave_low/GHz:.2f}, {two_wave_high/GHz:.2f} GHz")
print(f"edges, transfer matrix: {edges[0]/GHz:.2f}, {edges[1]/GHz:.2f} GHz")
print(f"width, rule: {s*f0/GHz:.3f} GHz")
print(f"width, transfer matrix: {exact_width/GHz:.3f} GHz")
print(f"decay per period, rule: {decay_per_period:.4f}")
print(f"decay per period, transfer matrix: {edges[2]:.4f}")
print(f"decay length, rule: {decay_length/nm:.0f} nm")
print(f"periods for tenfold decay: {np.log(10)/decay_per_period:.1f}")
print(f"densities exchanged, rule: {swapped_rule:.5f}")
print(f"densities exchanged, transfer matrix: {swapped_exact:.5f}")
print(f"second gap, transfer matrix: {second_exact:.5f} (first order: 0)")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"piezo inputs: e33 {piezo_e33:.1f} C/m2, "
      f"relative permittivity {permittivity:.0f}")
print(f"piezoelectric stiffening: {piezo_C/GPa:.1f} GPa")
print(f"  shift of gap centre: {100*piezo_shift:.2f} %")
print(f"  relative width becomes: {piezo_s:.5f}")
print(f"damping input, frequency times Q at 300 K: {fQ:.0e} Hz")
print(f"  Q at gap centre: {fQ/centre:.0f}")
print(f"  linewidth: {linewidth/GHz:.3f} GHz")
print(f"  linewidth / gap width: {linewidth/exact_width:.3f}")
print(f"interface grading, rms {blur/nm:.0f} nm: width {graded_s:.5f}")
print(f"atomic planes {plane_spacing/nm:.2f} nm apart: "
      f"shift {lattice_shift:.1e}")
print(f"angle moving centre by half the width: {angle:.1f} degrees")
print(f"top of the acoustic branch, chain: {top_frequency/1e12:.1f} THz")
print(f"share of ballistic channel heat in gap, 300 K: {share_300:.1e}")
print(f"share of ballistic channel heat in gap, 1 K: {share_1:.4f}")
print("verified")
```

It prints:

```
TESTS ON A DISCRETIZED MEDIUM
error ratio on halving modulation, gap 1: 3.89
error ratio on halving modulation, gap 2: 3.91
no inversion, c=0.02 r=-0.015i: rule 0.02500
no inversion, computed width: 0.02501
constant Z, c1=0.1: largest width 2.7e-12
gap 2, density only r1=0.05: 0.002501
gap 2, stiffness only c1=0.05: 0.0e+00
AlN FILM, INPUTS (chosen values)
layer thickness: 50 nm, period: 100 nm
stiffness dense, porous: 390, 350 GPa
density dense, porous: 3.25, 3.10 g/cm3
AlN FILM, FIRST GAP
mean stiffness: 370 GPa
mean density: 3.175 g/cm3
v0: 10.795 km/s (= nm/ps)
Bragg frequency v0/(2a): 53.98 GHz
c1: 0.03441
r1: 0.01504
relative width, rule: 0.04945
relative width, from ln Z: 0.04949
relative width, transfer matrix: 0.04946
edges, two-wave: 52.64, 55.31 GHz
edges, transfer matrix: 52.60, 55.27 GHz
width, rule: 2.669 GHz
width, transfer matrix: 2.668 GHz
decay per period, rule: 0.0777
decay per period, transfer matrix: 0.0777
decay length, rule: 1287 nm
periods for tenfold decay: 29.6
densities exchanged, rule: 0.01937
densities exchanged, transfer matrix: 0.01937
second gap, transfer matrix: 0.00118 (first order: 0)
NEGLECTED EFFECTS (rough inputs)
piezo inputs: e33 1.5 C/m2, relative permittivity 10
piezoelectric stiffening: 25.4 GPa
  shift of gap centre: 3.39 %
  relative width becomes: 0.04725
damping input, frequency times Q at 300 K: 1e+13 Hz
  Q at gap centre: 185
  linewidth: 0.291 GHz
  linewidth / gap width: 0.109
interface grading, rms 2 nm: width 0.04906
atomic planes 0.25 nm apart: shift 2.6e-06
angle moving centre by half the width: 12.6 degrees
top of the acoustic branch, chain: 13.7 THz
share of ballistic channel heat in gap, 300 K: 2.2e-04
share of ballistic channel heat in gap, 1 K: 0.0229
verified
```
